**Entropy change and squared polarization in a Landau ferroelectric**

The program tests $\Delta S=-(a_0/2)\,\Delta(P^2)$ at fixed temperature, where $S$ is the entropy per volume, $P$ the polarization and $a_0$ the temperature slope of the quadratic Landau coefficient. It minimizes the free energy numerically and asserts that the temperature derivative of the minimum agrees with this law at five combinations of temperature and field. It also asserts agreement with Maxwell integrals for a smooth response at 400 K, for a first-order transition at 388 K with the jump taken from the slope of the transition field, and for a metastable state in a reverse field at 370 K. Further assertions cover the transition and endpoint temperatures, the value of $a_0$ obtained from the susceptibility, and the extra $P^4$ term that appears when the quartic coefficient depends on temperature. The adiabatic temperature rise from entropy balance is compared with an integration of the differential adiabat. The output shows the ratio $\Delta S/P^2=-5.0\times10^5$ J m/(C² K) at all five fields at 400 K. For 5 MV/m applied at 400 K, it gives an isothermal entropy change of −22596 J/(m³ K) and an adiabatic rise of 2.83 K.

## Numerical verification

```python
"""Isothermal entropy change of a Landau ferroelectric.

Result under test: Delta S = -(a0/2) * Delta(P^2) at fixed temperature, for
f(T,P) = f0(T) + a0*(T-T0)*P^2/2 + b*P^4/4 + c*P^6/6, field energy -E*P.
T: temperature (K), P: polarization (C/m^2), E: conjugate field (V/m),
S: entropy per volume (J/(m^3 K)), c0: heat capacity per volume at fixed P.
All parameters are round model values. The polarization-dependent part of
the free energy is minimized numerically; entropies come from derivatives
of that minimum or from Maxwell integrals.
"""
import numpy as np
from scipy.constants import epsilon_0, k as k_boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

a0, T0 = 1.0e6, 380.0
b, c = -6.0e8, 1.5e10
c0 = 3.0e6
cell_volume = 64.0e-30
E_max = 5.0e6
T_smooth, T_jump, T_polar = 400.0, 388.0, 370.0


def quartic(T, b_slope):
    """Quartic coefficient; b_slope = 0 is the model of the theorem."""
    return b + b_slope * (T - T_smooth)


def energy(P, T, E, b_slope=0.0):
    return (a0 * (T - T0) * P**2 / 2 + quartic(T, b_slope) * P**4 / 4
            + c * P**6 / 6 - E * P)


def stationary_points(T, E, b_slope=0.0):
    """Real solutions of d(energy)/dP = 0, refined by Newton steps."""
    poly = np.array([c, 0.0, quartic(T, b_slope), 0.0, a0 * (T - T0), -E])
    roots = np.roots(poly)
    P = np.sort(roots[np.abs(roots.imag) < 1e-8].real)
    slope = np.polyder(poly)
    for _ in range(2):
        P = P - np.polyval(poly, P) / np.polyval(slope, P)
    return P


def equilibrium(T, E, b_slope=0.0):
    """Global minimum for E >= 0, with the positive domain at E = 0."""
    P = stationary_points(T, E, b_slope)
    P = P[P > -1e-12]
    return P[np.argmin(energy(P, T, E, b_slope))]


def low_branch(T, E):
    P = stationary_points(T, E)
    return P[P > -1e-12][0]


def high_branch(T, E):
    return stationary_points(T, E)[-1]


def dP_dT(branch, T, E, h=2e-3):
    return (branch(T + h, E) - branch(T - h, E)) / (2 * h)


def maxwell_integral(branch, T, E_start, E_end):
    return quad(lambda E: dP_dT(branch, T, E), E_start, E_end,
                epsabs=1e-4, epsrel=1e-8, limit=200)[0]


def minimum_energy(T, E, b_slope=0.0):
    return energy(equilibrium(T, E, b_slope), T, E, b_slope)


def entropy_from_minimum(T, E, b_slope=0.0, h=2e-3):
    """Field-dependent entropy: minus the T-derivative of the minimum."""
    return -(minimum_energy(T + h, E, b_slope)
             - minimum_energy(T - h, E, b_slope)) / (2 * h)


def law(P_start, P_end):
    return -a0 / 2 * (P_end**2 - P_start**2)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


print(f"a0 = {a0:.3e} V m/(C K), T0 = {T0:.1f} K")
print(f"b = {b:.3e} V m^5/C^3, c = {c:.3e} V m^9/C^5")
print(f"c0 = {c0:.3e} J/(m^3 K), cell volume = {cell_volume:.3e} m^3")

# Zero-field transition and critical endpoint, found on a polarization grid.
P_grid = np.linspace(0.0, 0.4, 20001)
P_polar_grid = P_grid[P_grid > 0.05]
T_transition = brentq(lambda T: energy(P_polar_grid, T, 0.0).min(), 381, 388)
T_endpoint = brentq(lambda T: (a0 * (T - T0) + 3 * b * P_grid**2
                              + 5 * c * P_grid**4).min(), 381, 399)
assert abs(T_transition - (T0 + 3 * b**2 / (16 * a0 * c))) < 1e-4
assert abs(T_endpoint - (T0 + 9 * b**2 / (20 * a0 * c))) < 1e-4
print(f"Zero-field transition temperature = {T_transition:.3f} K")
print(f"Critical endpoint temperature = {T_endpoint:.3f} K")

# Entropy as a derivative of the minimized free energy.
for T, E in [(370, 0.0), (370, E_max), (388, E_max), (400, 2e6), (400, E_max)]:
    assert close(entropy_from_minimum(T, E), law(0.0, equilibrium(T, E)), 1e-6)

# Curie-Weiss slope from the numerical susceptibility.
inverse_chi = [2.0 / (equilibrium(T, 1.0) - low_branch(T, 0.0)) / 2.0
               for T in (400.0, 420.0)]
a0_dielectric = (inverse_chi[1] - inverse_chi[0]) / 20.0
assert close(a0_dielectric, a0, 1e-6)
print(f"a0 from susceptibility = {a0_dielectric:.4e} V m/(C K)")
print(f"Curie constant = {1 / (epsilon_0 * a0_dielectric):.4e} K")

# Continuous response: Maxwell integral against the squared polarization.
print(f"At {T_smooth:.0f} K from E = 0 (Maxwell integral):")
for E in np.linspace(1e6, E_max, 5):
    P = equilibrium(T_smooth, E)
    dS = maxwell_integral(equilibrium, T_smooth, 0.0, E)
    assert close(dS, law(0.0, P), 1e-5)
    print(f" E={E/1e6:.0f} MV/m P={P:.5f} C/m^2 P^2={P*P:.6f} C^2/m^4")
    print(f"  dS={dS:.2f} J/(m^3 K), dS/P^2={dS/P**2:.5e} J m/(C^2 K)")
dS_smooth, P_smooth = dS, P
print(f" dS at {E_max/1e6:.0f} MV/m = "
      f"{dS_smooth*cell_volume/k_boltzmann:.5f} k_B per cell")
print(f" Isothermal heat absorbed = {T_smooth*dS_smooth:.4e} J/m^3")


# First-order case: two smooth parts and the jump at the coexistence field.
def transition_field(T):
    root = np.sqrt(9 * b**2 - 20 * a0 * (T - T0) * c)
    P_limits = np.sqrt((-3 * b + np.array([root, -root])) / (10 * c))
    lower, upper = (a0 * (T - T0) * P_limits + b * P_limits**3
                    + c * P_limits**5)
    margin = 0.01 * (upper - lower)
    return brentq(lambda E: energy(high_branch(T, E), T, E)
                  - energy(low_branch(T, E), T, E),
                  lower + margin, upper - margin)


E_t = transition_field(T_jump)
dE_dT = (transition_field(T_jump + 0.01)
         - transition_field(T_jump - 0.01)) / 0.02
P_low, P_high = low_branch(T_jump, E_t), high_branch(T_jump, E_t)
dS_low = maxwell_integral(low_branch, T_jump, 0.0, E_t)
dS_step = -(P_high - P_low) * dE_dT
dS_high = maxwell_integral(high_branch, T_jump, E_t, E_max)
dS_total = dS_low + dS_step + dS_high
P_final = equilibrium(T_jump, E_max)
assert close(dS_step, law(P_low, P_high), 1e-4)
assert close(dS_total, law(0.0, P_final), 1e-5)
assert abs(dS_low + dS_high - law(0.0, P_final)) > 0.05 * abs(dS_total)
print(f"At {T_jump:.0f} K, E from 0 to {E_max/1e6:.0f} MV/m:")
print(f" Transition field = {E_t/1e6:.5f} MV/m")
print(f" Its temperature slope = {dE_dT:.4e} V/(m K)")
print(f" P below, above jump = {P_low:.5f}, {P_high:.5f} C/m^2")
print(f" dS below jump = {dS_low:.2f} J/(m^3 K)")
print(f" dS of jump = {dS_step:.2f} J/(m^3 K)")
print(f" dS above jump = {dS_high:.2f} J/(m^3 K)")
print(f" dS total = {dS_total:.2f} J/(m^3 K)")
print(f" Final P = {P_final:.5f} C/m^2")
print(f" -(a0/2) P^2 = {law(0.0, P_final):.2f} J/(m^3 K)")

# Reverse field on a metastable polar state.
E_reverse = -1.0e6
P_zero = high_branch(T_polar, 0.0)
P_reverse = high_branch(T_polar, E_reverse)
curvature = (a0 * (T_polar - T0) + 3 * b * P_reverse**2
             + 5 * c * P_reverse**4)
dS_reverse = maxwell_integral(high_branch, T_polar, 0.0, E_reverse)
assert curvature > 0 and dS_reverse > 0
assert energy(-P_zero, T_polar, E_reverse) < energy(P_reverse, T_polar,
                                                   E_reverse)
assert close(dS_reverse, law(P_zero, P_reverse), 1e-5)
print(f"At {T_polar:.0f} K, E from 0 to {E_reverse/1e6:.0f} MV/m:")
print(f" P start, end = {P_zero:.5f}, {P_reverse:.5f} C/m^2")
print(f" dS = {dS_reverse:.2f} J/(m^3 K)")

# A temperature-dependent quartic coefficient breaks the simple law.
b_slope = 5.0e6
dS_variant = (entropy_from_minimum(T_smooth, E_max, b_slope)
              - entropy_from_minimum(T_smooth, 0.0, b_slope))
P_variant = equilibrium(T_smooth, E_max, b_slope)
simple = law(0.0, P_variant)
assert abs(dS_variant - simple) > 0.05 * abs(simple)
assert close(dS_variant, simple - b_slope * P_variant**4 / 4, 1e-6)
print(f"Variant at {T_smooth:.0f} K: db/dT = {b_slope:.2e} V m^5/(C^3 K)")
print(f" True dS = {dS_variant:.2f} J/(m^3 K)")
print(f" P^2 law alone = {simple:.2f} J/(m^3 K)")


# Adiabatic heating: entropy balance against the differential adiabat.
def entropy_balance(T):
    return (c0 * np.log(T / T_smooth)
            - a0 / 2 * equilibrium(T, E_max)**2)


def adiabat_slope(E, state, h=0.02):
    T = state[0]
    second = (minimum_energy(T + h, E) - 2 * minimum_energy(T, E)
              + minimum_energy(T - h, E)) / h**2
    heat_capacity_fixed_E = c0 - T * second
    return [-T * dP_dT(equilibrium, T, E) / heat_capacity_fixed_E]


T_final = brentq(entropy_balance, T_smooth, T_smooth + 30)
path = solve_ivp(adiabat_slope, (0.0, E_max), [T_smooth],
                 rtol=1e-8, atol=1e-7)
assert path.success
rise_path = path.y[0, -1] - T_smooth
rise = T_final - T_smooth
rise_linear = -T_smooth * dS_smooth / c0
assert close(rise, rise_path, 1e-4)
assert rise < rise_linear
print(f"Adiabatic, {T_smooth:.0f} K, E from 0 to {E_max/1e6:.0f} MV/m:")
print(f" Rise by entropy balance = {rise:.4f} K")
print(f" Rise by differential adiabat = {rise_path:.4f} K")
print(f" Linear estimate -T dS/c0 = {rise_linear:.4f} K")
print(f" P at final temperature = {equilibrium(T_final, E_max):.5f} C/m^2")
print("PASS")
```

Running it gives:

```
a0 = 1.000e+06 V m/(C K), T0 = 380.0 K
b = -6.000e+08 V m^5/C^3, c = 1.500e+10 V m^9/C^5
c0 = 3.000e+06 J/(m^3 K), cell volume = 6.400e-29 m^3
Zero-field transition temperature = 384.500 K
Critical endpoint temperature = 390.800 K
a0 from susceptibility = 1.0000e+06 V m/(C K)
Curie constant = 1.1294e+05 K
At 400 K from E = 0 (Maxwell integral):
 E=1 MV/m P=0.05449 C/m^2 P^2=0.002970 C^2/m^4
  dS=-1484.82 J/(m^3 K), dS/P^2=-5.00000e+05 J m/(C^2 K)
 E=2 MV/m P=0.14283 C/m^2 P^2=0.020401 C^2/m^4
  dS=-10200.56 J/(m^3 K), dS/P^2=-5.00000e+05 J m/(C^2 K)
 E=3 MV/m P=0.18157 C/m^2 P^2=0.032968 C^2/m^4
  dS=-16483.95 J/(m^3 K), dS/P^2=-5.00000e+05 J m/(C^2 K)
 E=4 MV/m P=0.20000 C/m^2 P^2=0.040000 C^2/m^4
  dS=-20000.00 J/(m^3 K), dS/P^2=-5.00000e+05 J m/(C^2 K)
 E=5 MV/m P=0.21259 C/m^2 P^2=0.045193 C^2/m^4
  dS=-22596.27 J/(m^3 K), dS/P^2=-5.00000e+05 J m/(C^2 K)
 dS at 5 MV/m = -0.10475 k_B per cell
 Isothermal heat absorbed = -9.0385e+06 J/m^3
At 388 K, E from 0 to 5 MV/m:
 Transition field = 0.33407 MV/m
 Its temperature slope = 1.0216e+05 V/(m K)
 P below, above jump = 0.05113, 0.15320 C/m^2
 dS below jump = -1306.94 J/(m^3 K)
 dS of jump = -10428.01 J/(m^3 K)
 dS above jump = -16142.13 J/(m^3 K)
 dS total = -27877.08 J/(m^3 K)
 Final P = 0.23612 C/m^2
 -(a0/2) P^2 = -27877.08 J/(m^3 K)
At 370 K, E from 0 to -1 MV/m:
 P start, end = 0.22948, 0.21815 C/m^2
 dS = 2536.28 J/(m^3 K)
Variant at 400 K: db/dT = 5.00e+06 V m^5/(C^3 K)
 True dS = -25149.23 J/(m^3 K)
 P^2 law alone = -22596.27 J/(m^3 K)
Adiabatic, 400 K, E from 0 to 5 MV/m:
 Rise by entropy balance = 2.8314 K
 Rise by differential adiabat = 2.8314 K
 Linear estimate -T dS/c0 = 3.0128 K
 P at final temperature = 0.20572 C/m^2
PASS
```
